Breit-Wigner Transmission Through One Oxide Level with Unequal Tunnelling Widths

## First half. From a decaying level to a transmission line

A trap inside a thin gate oxide lets an electron cross in two short tunnelling steps. Two simple estimates of how often this happens fail badly. The first multiplies the penetration factors of the two oxide parts. The product depends on the total thickness, as if the trap were absent, and for the 2.4 nm oxide treated below it gives a transmission near 10⁻¹³. The second uses perturbation theory through the trap level. With tunnelling widths Γ_G and Γ_S towards gate and silicon, it gives Γ_GΓ_S/(E − E0)², which grows without limit as the electron energy E approaches the level energy E0. For the same oxide it exceeds one within about 1.6 μeV of the level. A probability cannot do that. The value at the peak turns out to be 0.29.

The first estimate leaves out the level itself. The second includes the level, but not the possibility that the electron goes back and forth between the level and the electrodes any number of times. The calculation below keeps the level and all these returns.

### 1. A level and one electrode

Take one level |d⟩ of energy E0, for one spin direction, and the states |k⟩ of one electrode with energies ε_k. The states are taken as orthonormal, the electrons do not interact, and the lattice is rigid. The Hamiltonian is

H = E0|d⟩⟨d| + Σ_k ε_k|k⟩⟨k| + Σ_k (V_k|k⟩⟨d| + V_k*|d⟩⟨k|).

Define the resolvent G(E) = (E + iη − H)⁻¹, where η is a small positive energy that goes to zero after the electrode has become infinitely large. Two matrix elements of (E + iη − H)G = 1 are needed:

(E + iη − E0)G_dd − Σ_k V_k* G_kd = 1,

(E + iη − ε_k)G_kd − V_k G_dd = 0.

The second equation gives G_kd = V_k G_dd/(E + iη − ε_k). Inserting this in the first gives

G_dd = 1/[E − E0 − Σ(E)],

Σ(E) = Σ_k |V_k|²/(E + iη − ε_k).

The function Σ(E) is the self-energy. Since 1/(x + iη) tends to P(1/x) − iπδ(x), where P denotes the principal value, it splits as

Σ(E) = Δ(E) − iΓ(E)/2,

Γ(E) = 2π Σ_k |V_k|² δ(E − ε_k),

Δ(E) = P∫ dE′ Γ(E′)/[2π(E − E′)].

The last line follows by writing the real part P Σ_k |V_k|²/(E − ε_k) as an integral over E′ and using the definition of Γ. Both Γ and Δ are energies.

To see what Γ means, put the electron on the level at time zero. Its later amplitude there is, for t > 0,

c_d(t) = (i/2π) ∫ dE e^(−iEt/ħ) G_dd(E).

Suppose that Γ and Δ hardly change over the energies that matter. Then G_dd has one pole, at E_r − iΓ/2 with E_r = E0 + Δ. The contour closes in the lower half-plane, where the exponential decays, and is run clockwise, so the integral contributes −2πi times the residue. Thus

c_d(t) = e^(−iE_r t/ħ) e^(−Γt/2ħ),

|c_d(t)|² = e^(−Γt/ħ).

The probability decays at the rate Γ/ħ and the amplitude at half that rate. In the limit V_k → 0 the width vanishes and the electron stays, as it must.

### 2. When may the width be frozen?

An explicit electrode shows what freezing costs. Let it be a semi-infinite chain of sites with energy zero and hopping −J, whose end site couples to the level with strength V. Let g(E) be the resolvent element of the end site. That site is itself a level coupled to the end of an identical chain, so the result of section 1 gives

g = 1/(E − J²g),

J²g² − Eg + 1 = 0.

For |E| < 2J the root with a negative imaginary part, which describes outgoing waves, is

g = [E − i√(4J² − E²)]/(2J²).

The self-energy of the level is V²g, so that

Δ = V²E/(2J²),

Γ = V²√(4J² − E²)/J².

The shift depends on energy. Near E_r, defined by E_r = E0 + Δ(E_r), the denominator of G_dd is

E − E0 − Δ(E) + iΓ/2 ≈ (1 − Δ′)(E − E_r) + iΓ/2,

with Δ′ = dΔ/dE. The pole therefore lies at E_r − iΓ/[2(1 − Δ′)], and the decay rate is Γ/[ħ(1 − Δ′)].

Put the level between two such chains, with V = 0.10J on one side, 0.07J on the other, and E0 = 0.3J. The shifts add, so Δ′ = (0.0100 + 0.0049)/2 = 0.00745, and the rate should exceed Γ/ħ by the factor 1.0075. Diagonalizing the Hamiltonian with 300 sites on each side, and following the decay from t = 20ħ/J to 100ħ/J, gives 1.0074 when Γ is taken at E0. With Γ taken at E_r = 0.302J, where it is smaller by 0.02 per cent, the ratio is 1.0075. Freezing thus costs a relative error of order Δ′. It fails near a band edge, where Γ changes rapidly, and for a width comparable with the bandwidth.

### 3. Two electrodes

Label the electrodes j = G for the gate and j = S for the silicon, with states |jk⟩, energies ε_jk and couplings V_jk. No coupling joins gate and silicon directly; section 8 sizes this omission. The elimination of section 1 now runs over both sets of states, and the self-energies add:

G_dd = 1/[E − E0 − Δ_G − Δ_S + i(Γ_G + Γ_S)/2],

Γ_j(E) = 2π Σ_k |V_jk|² δ(E − ε_jk).

From here on Γ = Γ_G + Γ_S, and E_r includes both shifts. An electron that starts on the level leaves at the rate Γ/ħ. To find where it goes, write the amplitude in an electrode state as b_jk(t)e^(−iε_jk t/ħ). The Schrödinger equation gives

iħ db_jk/dt = V_jk e^(iε_jk t/ħ) c_d(t).

With the frozen-width c_d(t), integration from zero to infinity yields

b_jk(∞) = −iV_jk/[Γ/2 − i(ε_jk − E_r)].

The probability of ending in electrode j is then

Σ_k |b_jk|² = (Γ_j/2π) ∫ dE/[(E − E_r)² + Γ²/4] = Γ_j/Γ,

because the integral of 1/(x² + w²) is π/w, here with w = Γ/2. The two probabilities add to one. If one coupling vanishes, the electron goes to the other electrode with certainty. For the two chains of section 2 the first receives 0.0100/0.0149 = 0.671 of the probability, and the diagonalization gives the same figure. For identical chains this share is fixed by the couplings at every time, so it says little about the frozen-width step. If the second chain instead has site energy 0.9J and hopping −0.5J, the share starts near 0.67 and settles at 0.562, against Γ_j/Γ = 0.559 for the first chain with the widths taken at E_r.

### 4. An electron arriving from the gate

Now let the electron come in from the gate in the state |Gk⟩, with E = ε_Gk. To select waves that leave the oxide after scattering, feed the incident state slowly from the distant past, so that every amplitude grows as e^(−iEt/ħ)e^(ηt/ħ). In the Schrödinger equation iħ d/dt then becomes E + iη, and the amplitudes obey

(E + iη − E0)c_d = Σ_jp V_jp* c_jp,

c_jp = V_jp c_d/(E + iη − ε_jp) + (1 if jp = Gk, otherwise 0).

The 1 is the incident wave. Inserting the second line in the first and collecting the terms in c_d gives

c_d = G_dd V_Gk*.

The population of the silicon grows as e^(2ηt/ħ), so at t = 0 the current into it is

I_S = (2η/ħ) Σ_p |c_Sp|² = (2/ħ)|c_d|² Σ_p |V_Sp|² η/[(E − ε_Sp)² + η²].

As η → 0, η/(x² + η²) tends to πδ(x). Hence

I_S = (Γ_S/ħ)|c_d|² = (Γ_S/ħ)|G_dd|²|V_Gk|².

This is the decay rate into the silicon times the population of the level.

Next, count all electrons that arrive from the gate in an energy interval dE. Summing over k, and using Σ_k |V_Gk|² δ(E − ε_Gk) = Γ_G/2π, gives the transmitted current

dI_S = (dE/2πħ) Γ_GΓ_S|G_dd|².

It remains to find the incident current. The uncoupled gate ends at the oxide, so its states are standing waves. In a channel of length ℓ and velocity v, the allowed wavenumbers are π/ℓ apart, which gives ℓ/(πħv) states per unit energy. Each normalized standing wave √(2/ℓ) sin kx contains an incoming wave of density 1/(2ℓ) and flux v/(2ℓ). The product is 1/(2πħ) per unit energy: length and velocity cancel. Dividing the transmitted current by this unit gives

T(E) = Γ_GΓ_S/[(E − E0 − Δ_G − Δ_S)² + (Γ_G + Γ_S)²/4].

Here T is the transmission summed over all incoming gate channels and all outgoing silicon channels. With one channel on each side it is a probability. Within this Hamiltonian no weak-coupling step was made: the formula holds with the energy-dependent Γ_j(E) and Δ_j(E).

Even with many channels T cannot exceed one, since

(Γ_G + Γ_S)² − 4Γ_GΓ_S = (Γ_G − Γ_S)² ≥ 0.

All paths pass through the same level, so one combination of gate channels feeds it and the others are reflected.

### 5. The Breit-Wigner line and its limits

If Γ_j and Δ_j change little across the line, they may be taken at E_r:

T(E) = Γ_GΓ_S/[(E − E_r)² + Γ²/4].

At E = E_r the peak value is

T_peak = 4Γ_GΓ_S/(Γ_G + Γ_S)².

The value falls to half when (E − E_r)² = Γ²/4, so the full width at half maximum is Γ, the sum of the two widths. The area follows from the integral used in section 3:

∫T dE = Γ_GΓ_S · π/(Γ/2) = 2πΓ_GΓ_S/(Γ_G + Γ_S).

Far from the level, for |E − E_r| much larger than Γ, the formula returns the perturbative Γ_GΓ_S/(E − E_r)². The divergence has been replaced by the term Γ²/4, which comes from the repeated returns to the electrodes.

With equal widths the peak is one, however thick the oxide, as long as the shifted level E_r lies inside the bands of both electrodes. The thickness then sets how narrow the line is. For a single channel on each side, flux conservation gives the reflection

1 − T = [(E − E_r)² + (Γ_G − Γ_S)²/4]/[(E − E_r)² + Γ²/4],

which vanishes on resonance for equal widths alone. When Γ_G is much larger than Γ_S, the peak is about 4Γ_S/Γ_G. Strengthening the gate contact at fixed Γ_S then lowers the peak, but it widens the line, and the area approaches 2πΓ_S. The weaker contact controls the area.

### 6. The current at ordinary temperature

For one spin, the magnitude of the current between electrodes with Fermi functions f_G and f_S is

I = (e/2πħ) ∫ dE T(E)[f_G(E) − f_S(E)].

This follows from the incident current per channel in section 4, weighted by the occupations, with equal transmission in both directions. If Γ is much smaller than k_BT, the Fermi functions are nearly constant across the line, and the area of section 5 gives

I = (e/ħ)[Γ_GΓ_S/(Γ_G + Γ_S)][f_G(E_r) − f_S(E_r)].

A rate picture leads to the same expression. If the level has mean occupation p, the steady state requires Γ_G(f_G − p) = Γ_S(p − f_S), so p = (Γ_Gf_G + Γ_Sf_S)/Γ. Inserting p in I = (e/ħ)Γ_G(f_G − p) recovers the formula. The broad thermal window has removed the line shape from the current.

For a small voltage V_b the difference of Fermi functions is eV_b(−f′), where f′ = df/dE. The conductance per spin is therefore

g_c = (e²/2πħ)[2πΓ_GΓ_S/(Γ_G + Γ_S)](−f′(E_r)).

## Second half. Widths from the oxide barrier

The first half took the widths as given. Its symbols are these: E0 is the level energy without electrodes, Γ_G and Γ_S are the energy widths towards gate and silicon, Γ is their sum, and Δ_G and Δ_S are the level shifts. Its main result is

T(E) = Γ_GΓ_S/[(E − E_r)² + Γ²/4], with E_r = E0 + Δ_G + Δ_S.

The peak is 4Γ_GΓ_S/Γ², the area is 2πΓ_GΓ_S/Γ, and the level decays at the rate Γ/ħ. The widths are now calculated for a trap at a given place in the oxide.

### 7. A trap in a flat barrier

Start in one dimension. The oxide is a flat barrier of height U and effective mass m_ox. The trap is an attractive well of zero range at z = 0. In an infinitely thick oxide its state is e^(−κ0|z|), with depth

E_b = U − E0 = ħ²κ0²/(2m_ox).

The slope of this state jumps at the trap by −2κ0 times the wave function. The jump measures the strength of the well and stays the same when electrodes are added.

Put the gate interface at z = −a_G and the silicon interface at z = a_S. At energy E the decay constant κ obeys U − E = ħ²κ²/(2m_ox). Define v_κ = ħκ/m_ox and let v_j = ħk_j/m_j be the velocity in electrode j. At an interface the wave function and its slope divided by the mass are continuous.

Consider the silicon side with an outgoing wave. Near the interface, with y = z − a_S, the oxide wave is e^(−κy) + ρe^(κy) and the silicon wave is Ce^(ik_S y). The two conditions are

1 + ρ = C,

v_κ(−1 + ρ) = iv_S C.

Eliminating C gives ρ = (v_κ + iv_S)/(v_κ − iv_S). Measured from the trap, the wave is proportional to e^(−κz) + R_S e^(κz), where the reflected part has made a round trip. The gate side is its mirror image. Hence

R_j = e^(−2κa_j)(v_κ + iv_j)/(v_κ − iv_j).

The slope divided by the wave function is −κ(1 − R_S)/(1 + R_S) just right of the trap and +κ(1 − R_G)/(1 + R_G) just left of it. Their difference must be −2κ0:

(1 − R_G)/(1 + R_G) + (1 − R_S)/(1 + R_S) = 2κ0/κ.

For |R_j| ≪ 1 each fraction is 1 − 2R_j, so κ ≈ κ0(1 + R_G + R_S). Since E = U − ħ²κ²/(2m_ox), to first order

E = E0 − 2E_b(R_G + R_S).

Multiplying numerator and denominator of R_j by v_κ + iv_j separates its parts:

R_j = e^(−2κa_j)(v_κ² − v_j² + 2iv_jv_κ)/(v_κ² + v_j²).

The outgoing solution has the energy E0 + Δ_G + Δ_S − i(Γ_G + Γ_S)/2, as in section 3. Comparison gives

Γ_j = 8E_b s_j e^(−2κa_j), with s_j = v_jv_κ/(v_j² + v_κ²),

Δ_j = −2E_b e^(−2κa_j)(v_κ² − v_j²)/(v_κ² + v_j²).

On the right-hand sides κ may now be taken as κ0.

The outgoing flux gives the same width. The normalized trap state is √κ e^(−κ|z|), and the factor C has |C|² = 4v_κ²/(v_κ² + v_j²). The flux is v_jκe^(−2κa_j)|C|². Multiplying by ħ and using ħκv_κ = 2E_b returns 8E_b s_j e^(−2κa_j).

Two limits are easy to read. The width vanishes for a distant electrode, and also for v_j → 0, when the electrode cannot carry the electron away. At fixed κ, a_j and E_b it is largest for v_j = v_κ, where s_j = 1/2.

### 8. The wave that crosses, and direct tunnelling

The real barrier also allows direct tunnelling, which the first half left out. Solving for the incident wave shows whether the line survives. A unit wave from the gate drives a decaying wave τe^(−κ(z+a_G)) in the oxide. With reflected amplitude r, matching requires 1 + r = τ and iv_G(1 − r) = −v_κτ, so

τ = 2iv_G/(iv_G − v_κ),

|τ|² = 4v_G²/(v_G² + v_κ²).

Let τ′ = τe^(−κa_G). Left of the trap, add a wave B(e^(κz) + R_Ge^(−κz)) that leaves towards the gate. Right of it, put D(e^(−κz) + R_Se^(κz)). With P = D(1 + R_S) for the wave function at the trap and y_j = (1 − R_j)/(1 + R_j), continuity gives B(1 + R_G) = P − τ′. The jump in slope then requires

−Py_S + τ′ − (P − τ′)y_G = −2(κ0/κ)P.

Collecting terms, and using 1 + y_G = 2/(1 + R_G),

P(y_G + y_S − 2κ0/κ) = 2τ′/(1 + R_G).

Near the level κ0/κ ≈ 1 + (E − E0)/(2E_b). To leading order the bracket is

−[E − E0 + 2E_b(R_G + R_S)]/E_b = −(E − E_r + iΓ/2)/E_b.

Therefore D ≈ P ≈ −2E_bτ′/(E − E_r + iΓ/2). The wave entering the silicon has amplitude De^(−κa_S)C. With L = a_G + a_S, the ratio of transmitted to incident flux is

T = (v_S/v_G)|D|²e^(−2κa_S)|C|² = 64E_b² s_Gs_S e^(−2κL)/[(E − E_r)² + Γ²/4].

The numerator is Γ_GΓ_S. The Breit-Wigner line therefore follows from the barrier itself, without assuming a tunnelling Hamiltonian. The conditions are |R_j| ≪ 1 and a detuning small enough that the widths hardly change. The exponent 2κa_j changes by κa_j(E − E0)/E_b in size, so this number must be small. The velocities v_j change too, so the detuning must also be small compared with the electron's energy above the band edge of each electrode.

Without the well, the driven wave goes straight to the silicon:

T_dir = (v_S/v_G)|τ|²e^(−2κL)|C|² = 16s_Gs_S e^(−2κL).

Comparing with the numerator above, the direct amplitude is smaller than the resonant one by the factor |E − E_r + iΓ/2|/(2E_b). At the peak this is Γ/(4E_b).

### 9. A 2.4 nm oxide worked through

Take n⁺ polysilicon, SiO2 and n⁺ silicon near flat band at 300 K. Rough typical parameters are a barrier of 3.1 eV, an oxide mass of 0.5 electron masses, and silicon masses of 0.92 along and 0.19 across the long axis of a valley. That axis is normal to the interface, and the gate is given the same masses. The trap lies 1.1 nm from the gate and 1.3 nm from the silicon, 0.20 eV above the silicon band edge, so E_b = 2.90 eV.

These values give κ = 6.169 nm⁻¹ and v_j/v_κ = 0.1936, so s = 0.1936/(1 + 0.1936²) = 0.1866 on both sides. The factors e^(−2κa_j) are 1.276 × 10⁻⁶ towards the gate and 1.082 × 10⁻⁷ towards the silicon. Thus

Γ_G = 8 × 2.90 eV × 0.1866 × 1.276 × 10⁻⁶ = 5.52 μeV,

Γ_S = 8 × 2.90 eV × 0.1866 × 1.082 × 10⁻⁷ = 0.468 μeV.

A difference of 0.2 nm in distance makes the widths differ by a factor of 12. Their sum is 6.0 μeV, the lifetime ħ/Γ is 110 ps, and the shift is −7.4 μeV. The peak is

T_peak = 4 × 5.52 × 0.468/5.99² = 0.29.

Solving the six matching equations for the reflected, transmitted and four oxide amplitudes numerically gives a peak of 0.288 and a full width of 5.99 μeV, equal to the formulas at this precision. For equal s the peak can also be written 1/cosh²[κ(a_S − a_G)], so it depends on how far the trap is off centre and not on L.

Direct transmission at the level energy is 7.7 × 10⁻¹⁴. Extended formally, the resonant tail would fall to this value at a detuning 2E_b = 5.8 eV, far outside the range where the line formula holds.

The area of the line is 2π × 0.432 μeV = 2.71 μeV. Since k_BT = 25.9 meV is about 4300 times Γ, the thermal formula of section 6 applies. Put the Fermi level 0.10 eV above the band edge, which at zero temperature corresponds to 1.6 × 10²⁰ electrons per cm³ in six silicon valleys. Then

−f′(E0) = 1/{4k_BT cosh²[(0.20 − 0.10) eV/(2k_BT)]} = 0.78 eV⁻¹,

and the thermal mean transmission is 2.71 × 10⁻⁶ eV × 0.78 eV⁻¹ = 2.1 × 10⁻⁶. Integrating the wave-matching transmission numerically over the thermal window gives the same value. Multiplied by e²/(2πħ), it is a conductance of 81 pS per spin, or 81 fA at 1 mV.

With the widths held at these values, the current per spin cannot exceed (e/ħ)Γ_GΓ_S/Γ = 105 pA. Reaching this ceiling would need a bias that fills the level from one side and empties it to the other. Such a bias tilts the barrier and changes the widths, so the ceiling is no forecast.

### 10. From one dimension to a point defect

A real defect also spreads its wave sideways. For a zero-range trap in three dimensions the state is √(κ/2π)e^(−κr)/r. Let q be the wavenumber parallel to the interface and κ_q = √(κ² + q²). The function e^(−κr)/(4πr) solves (−∇² + κ²)F = δ(r). After a Fourier transform in the plane this becomes (−d²/dz² + κ_q²)F_q = δ(z), with solution e^(−κ_q|z|)/(2κ_q). The trap state at distance a_j therefore has the plane-wave amplitude

√(κ/2π) · 2πe^(−κ_q a_j)/κ_q.

Each q leaves with the flux found in section 7, so

Γ_j(3D) = ħ∫ [d²q/(2π)²] (2πκ/κ_q²)e^(−2κ_q a_j) · 4v_q v_κq²/(v_q² + v_κq²),

where v_κq = ħκ_q/m_ox and v_q is the normal velocity in the silicon valley. Parallel momentum is conserved, so the integral stops where ħ²q²/(2m_t) = E0, with m_t the transverse mass.

Numerical integration gives 0.045 μeV and 0.0038 μeV for one valley, about 0.8 per cent of the one-dimensional widths. The size can be understood. For q ≪ κ, a_jq² ≪ κ and v_q ≪ v_κ, the ratio to one dimension is approximately

(1/κ²)∫q√(1 − q²/q_m²)dq = q_m²/(3κ²) = m_tE0/(3m_oxE_b) = 0.009,

where q_m is the upper limit. The electrode accepts a small part of the sideways spread. Both widths shrink by nearly the same factor, so the peak of the summed transmission stays at 0.29. For this one valley the conductance, proportional to Γ_GΓ_S/Γ, falls to about 0.8 per cent of its earlier value.

### 11. What a real oxide changes

The rigid lattice is the most serious assumption. A charged defect in SiO2 can displace its surroundings, with a relaxation energy of roughly 1 eV. Represent this by one oscillator of quantum ħω = 60 meV, and let S = 1 eV/60 meV = 16.7. The oscillator is displaced when the electron enters. With n the thermal mean number of quanta, the Gaussian thermal average of the two displacement operators at times t and 0 is

exp{−S(2n + 1) + S[(n + 1)e^(−iωt) + ne^(iωt)]}.

Expanding the exponential and keeping the terms constant in time gives the weight of tunnelling steps that leave the number of quanta unchanged:

w = e^(−S(2n+1)) Σ_m [S²n(n + 1)]^m/(m!)².

At 300 K this is 1.9 × 10⁻⁵. It applies to a single weak tunnelling step. Steps that exchange phonons carry the remaining weight, so w is not a correction factor for the total current. The lifetime of 110 ps is some 1600 oscillator periods of 0.069 ps, which leaves the lattice ample time to respond.

Interaction between electrons matters too. In Gaussian units, with relative permittivity 3.9, the energy scale for a second electron on the trap is e²κ/3.9 = 2.3 eV, far above k_BT. The Coulomb integral of the zero-range state of section 10 is larger still, 4 ln 2 times this scale, or 6.3 eV. The two spins are then not independent. For the nearly empty level of section 9, doubling the one-spin current would still be right to about 2 per cent within the elastic model. With the level at the Fermi level, the doubled small-voltage current would be too large by a factor of 1.5. Image charges in the electrodes also shift a charged level. The nearest image in each electrode gives together (e²/15.6)(1/a_G + 1/a_S) = 0.15 eV in size, where 15.6 is four times the permittivity. The further images, which alternate in sign, reduce this to about 0.11 eV for ideal metal electrodes. This is four times k_BT and must already be contained in E0.

Set beside a real device, the thickness, barrier and doping are in the range of thin polysilicon-gated oxides. The field is not: 1 mV across 2.4 nm is 0.004 MV/cm, whereas working fields reach several MV/cm and breakdown lies roughly near 10 MV/cm. A polysilicon gate also has grains of many orientations. The widths are sensitive to the barrier parameters: with all else fixed, an oxide mass of 0.4 instead of 0.5 raises Γ_S by a factor of 4.9. A level higher by k_BT raises it by 13 per cent. The zero range matters as well: the decay length 1/κ = 0.16 nm is about one Si–O bond length, and a one-dimensional square well 0.2 nm or 0.3 nm wide, with the same centre and level energy, raises the total width by about 20 or 50 per cent.

The 81 pS is thus the conductance of an elastic, one-dimensional reference model. For a single valley, sideways spreading alone lowers it about a hundredfold, and lattice relaxation changes the mechanism of transport. The Breit-Wigner line itself needs a level whose lattice coupling is weak and, unless the level is nearly empty, whose charge state does not block the next electron.
